**Slater integrals and the ratio F4/F2 for a hydrogenic 3d shell**

For the radial function R(r) ∝ r² exp(−Zr/3), with nuclear charge Z, the Slater integrals in hartree are F0 = 793Z/9216, F2 = 2093Z/46080 and F4 = 91Z/3072, so F4/F2 = 15/23 ≈ 0.652 for every Z. The program asserts these fractions by symbolic integration and compares them with nested quadrature of the defining double integral at Z = 1, 10 and 29. For the free Cu⁺ ion, treated by nonrelativistic restricted Hartree–Fock, it asserts that F0 and J = (F2 + F4)/14 agree with values obtained from four-index electron-repulsion integrals. It also asserts that the Cu⁺ ratio is closer to the customary 0.625 than to 15/23, and that the relative radial width of the Cu⁺ shell exceeds the hydrogenic one. The output shows a Cu⁺ ratio of 0.617 in both basis sets and relative widths of about 0.58 for Cu⁺ and 0.378 for the hydrogenic shell. The ratio is therefore independent of the size of the shell at fixed shape, but it changes with the shape.

## Numerical check

```python
"""
Result under test: for the hydrogenic 3d function, R(r) ~ r^2 exp(-Z r/3),
  F0 = 793 Z/9216, F2 = 2093 Z/46080, F4 = 91 Z/3072 (hartree),
so F4/F2 = 15/23 for every nuclear charge Z.
F^k is the double integral of rho(r1) rho(r2) r_<^k / r_>^(k+1), where
rho(r) = r^2 R(r)^2 is the normalized radial density, and r_< and r_> are
the smaller and the larger radius. For a d shell, J = (F2 + F4)/14.
A Hartree-Fock 3d shell of the free Cu+ ion shows the effect of the shape.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad
from sympy.physics.hydrogen import R_nl
from pyscf import ao2mo, gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
ORDERS = (0, 2, 4)


def slater_by_definition(density, k, r_max):
    """Nested adaptive quadrature of the original double integral."""
    options = dict(epsabs=1e-11, epsrel=1e-9, limit=100)

    def potential(r):
        inside = quad(lambda s: density(s) * (s / r)**k / r,
                      0, r, **options)[0]
        outside = quad(lambda s: density(s) * (r / s)**k / s,
                       r, r_max, **options)[0]
        return inside + outside

    return quad(lambda r: density(r) * potential(r),
                0, r_max, **options)[0]


def unit_gauss(number):
    x, w = np.polynomial.legendre.leggauss(number)
    return (x + 1) / 2, w / 2


def radial_analysis(density, r_max):
    """Slater integrals in the radius-ratio form, norm and radial moments."""
    x, w = unit_gauss(160)
    r, wr = r_max * x**2, 2 * r_max * x * w
    t, wt = unit_gauss(80)
    outer = density(r)
    inner = density(r[:, None] * t[None, :])
    integrals = {k: 2 * np.sum(wr * outer * (inner @ (wt * t**k)))
                 for k in ORDERS}
    norm = np.sum(wr * outer)
    mean = np.sum(wr * outer * r)
    mean_square = np.sum(wr * outer * r**2)
    width = np.sqrt(mean_square - mean**2) / mean
    return integrals, norm, mean, width


# Exact coefficients of Z from the polynomial integral.
u = sp.symbols("u", positive=True)
poly_integral = {k: sp.integrate(sp.expand(u**(6 + k) * (1 - u)**(5 - k)),
                                 (u, 0, sp.Rational(1, 2))) for k in ORDERS}
prefactor = (2 * sp.Rational(2, 3) * sp.factorial(12)
             / sp.factorial(6)**2)
coefficient = {k: prefactor * poly_integral[k] for k in ORDERS}
exact_ratio = coefficient[4] / coefficient[2]
customary = sp.Rational(5, 8)
assert coefficient[0] == sp.Rational(793, 9216)
assert coefficient[2] == sp.Rational(2093, 46080)
assert coefficient[4] == sp.Rational(91, 3072)
assert exact_ratio == sp.Rational(15, 23)

print("Exact hydrogenic coefficients, F^k / Z:")
for k in ORDERS:
    print(f"  F{k}/Z = {coefficient[k]} = {float(coefficient[k]):.6f} hartree")
print(f"F4/F2 = {exact_ratio} = {float(exact_ratio):.6f} (no unit)")
print(f"customary F4/F2 = {float(customary):.6f} (no unit)")
excess = float(exact_ratio / customary - 1)
print(f"hydrogenic ratio above customary = {100 * excess:.2f} %")

# Independent quadrature with the library hydrogen function.
r_symbol = sp.symbols("r", positive=True)
print("Quadrature of the definition:")
for charge in (1, 10, 29):
    radial = R_nl(3, 2, r_symbol, charge)
    expression = r_symbol**2 * radial**2
    scalar_density = sp.lambdify(r_symbol, expression, "math")
    array_density = sp.lambdify(r_symbol, expression, "numpy")
    r_max = 90 / charge
    direct = {k: slater_by_definition(scalar_density, k, r_max)
              for k in ORDERS}
    ratio_form, norm, mean, hydrogen_width = radial_analysis(
        array_density, r_max)
    assert abs(norm - 1) < 1e-9
    for k in ORDERS:
        expected = charge * float(coefficient[k])
        assert abs(direct[k] / expected - 1) < 1e-7
        assert abs(ratio_form[k] / direct[k] - 1) < 1e-7
    print(f"  Z = {charge}: F4/F2 = {direct[4] / direct[2]:.6f} (no unit)")
assert abs(hydrogen_width - 1 / np.sqrt(7)) < 1e-8

# Model example and reconstruction at fixed J.
model_charge = 10
model = {k: model_charge * float(coefficient[k]) for k in ORDERS}
model_j = (model[2] + model[4]) / 14
custom_f2 = 14 * model_j / (1 + float(customary))
custom_f4 = float(customary) * custom_f2
print(f"Model example, Z = {model_charge}:")
for k in ORDERS:
    print(f"  F{k} = {model[k]:.5f} hartree = {model[k] * HARTREE_EV:.3f} eV")
print(f"  J = {model_j:.5f} hartree = {model_j * HARTREE_EV:.3f} eV")
print(f"  F2 from J and 5/8 = {custom_f2:.5f} hartree")
print(f"  F4 from J and 5/8 = {custom_f4:.5f} hartree")
print(f"  change of F2 = {100 * (custom_f2 / model[2] - 1):+.2f} %")
print(f"  change of F4 = {100 * (custom_f4 / model[4] - 1):+.2f} %")

# A self-consistent 3d shell: closed-shell free Cu+ ion.
print("Free Cu+ ion, nonrelativistic restricted Hartree-Fock:")
ion_ratios = []
for basis in ("def2-tzvp", "def2-qzvp"):
    ion = gto.M(atom="Cu 0 0 0", charge=1, spin=0, basis=basis, verbose=0)
    field = scf.RHF(ion)
    field.conv_tol = 1e-11
    field.kernel()
    assert field.converged
    occupied = np.where(field.mo_occ > 0)[0]
    d_shell = occupied[-5:]
    assert np.ptp(field.mo_energy[d_shell]) < 1e-5
    orbitals = field.mo_coeff[:, d_shell]
    direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)

    def ion_density(r):
        points = np.ravel(r)[:, None] * direction
        values = ion.eval_gto("GTOval_sph", points) @ orbitals
        shell_average = np.sum(values**2, axis=1).reshape(np.shape(r)) / 5
        return 4 * np.pi * r**2 * shell_average

    slater, norm, mean, width = radial_analysis(ion_density, 15.0)
    assert abs(norm - 1) < 1e-5

    # Four-index integrals give U and J without a radial integration.
    repulsion = ao2mo.kernel(ion, orbitals, compact=False).reshape(5, 5, 5, 5)
    direct_sum = np.einsum("iijj->", repulsion)
    exchange_sum = np.einsum("ijji->", repulsion)
    shell_u = direct_sum / 25
    shell_j = shell_u - (direct_sum - exchange_sum) / 20
    slater_j = (slater[2] + slater[4]) / 14
    assert abs(slater[0] - shell_u) < 1e-5
    assert abs(slater_j - shell_j) < 1e-5

    ion_ratio = slater[4] / slater[2]
    ion_ratios.append(ion_ratio)
    assert abs(ion_ratio - float(customary)) < abs(
        ion_ratio - float(exact_ratio))
    assert width > hydrogen_width
    print(f"  basis {basis}:")
    for k in ORDERS:
        print(f"    F{k} = {slater[k]:.5f} hartree")
    print(f"    F4/F2 = {ion_ratio:.4f} (no unit)")
    print(f"    J from F2 and F4 = {slater_j:.5f} hartree")
    print(f"    J from four-index integrals = {shell_j:.5f} hartree")
    print(f"    mean radius = {mean:.4f} bohr")
    print(f"    relative radial width = {width:.4f} (no unit)")
assert abs(ion_ratios[0] - ion_ratios[1]) < 0.005
print(f"hydrogenic relative radial width = {hydrogen_width:.4f} (no unit)")

print("PASS")
```

Running it gives:

```
Exact hydrogenic coefficients, F^k / Z:
  F0/Z = 793/9216 = 0.086046 hartree
  F2/Z = 2093/46080 = 0.045421 hartree
  F4/Z = 91/3072 = 0.029622 hartree
F4/F2 = 15/23 = 0.652174 (no unit)
customary F4/F2 = 0.625000 (no unit)
hydrogenic ratio above customary = 4.35 %
Quadrature of the definition:
  Z = 1: F4/F2 = 0.652174 (no unit)
  Z = 10: F4/F2 = 0.652174 (no unit)
  Z = 29: F4/F2 = 0.652174 (no unit)
Model example, Z = 10:
  F0 = 0.86046 hartree = 23.414 eV
  F2 = 0.45421 hartree = 12.360 eV
  F4 = 0.29622 hartree = 8.061 eV
  J = 0.05360 hartree = 1.459 eV
  F2 from J and 5/8 = 0.46181 hartree
  F4 from J and 5/8 = 0.28863 hartree
  change of F2 = +1.67 %
  change of F4 = -2.56 %
Free Cu+ ion, nonrelativistic restricted Hartree-Fock:
  basis def2-tzvp:
    F0 = 0.96236 hartree
    F2 = 0.43323 hartree
    F4 = 0.26734 hartree
    F4/F2 = 0.6171 (no unit)
    J from F2 and F4 = 0.05004 hartree
    J from four-index integrals = 0.05004 hartree
    mean radius = 0.9793 bohr
    relative radial width = 0.5845 (no unit)
  basis def2-qzvp:
    F0 = 0.96305 hartree
    F2 = 0.43342 hartree
    F4 = 0.26741 hartree
    F4/F2 = 0.6170 (no unit)
    J from F2 and F4 = 0.05006 hartree
    J from four-index integrals = 0.05006 hartree
    mean radius = 0.9777 bohr
    relative radial width = 0.5824 (no unit)
hydrogenic relative radial width = 0.3780 (no unit)
PASS
```
